# Why two subbands of unequal mobility give positive classical magnetoresistance: a numerical check

```python
"""Classical magnetoresistance (MR) of two parallel electron subbands.

Result under test, for zero net transverse current and a shared Hall field:
  MR = rho_xx(B)/rho_xx(0) - 1
     = s1*s2*(mu1-mu2)^2*B^2 / (s0^2 + (e*n*mu1*mu2*B)^2)
n_i: sheet density, mu_i: mobility, s_i = e*n_i*mu_i, s0 = s1+s2,
n = n1+n2, B: field normal to the layer. SI units unless a name says otherwise.
Complex vectors mean x component + i * y component.
The film-level calculation is an estimate with a variational charge profile,
hard walls and no exchange-correlation. Its levels can be off by several meV
and the tunnelling time by a factor of ten or more.
"""
import numpy as np
from scipy.constants import e, hbar, h, k as kB, m_e, epsilon_0
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def mr_formula(n, mu, B):
    s = e * n * mu
    q = e * n.sum() * mu.prod()
    return s.prod() * (mu[0] - mu[1])**2 * B**2 / (s.sum()**2 + (q * B)**2)


def force_balance(n, mu, B):
    """Solve the drift equations for Ex = 1 V/m and zero net y current."""
    A = np.zeros((5, 5))
    rhs = np.zeros(5)
    for i in range(2):
        x, y = 2 * i, 2 * i + 1
        A[x, x], A[x, y], rhs[x] = 1 / mu[i], B, -1
        A[y, y], A[y, x], A[y, 4] = 1 / mu[i], -B, 1
        A[4, y] = n[i] / n.sum()
    sol = np.linalg.solve(A, rhs)
    j = -e * n * (sol[[0, 2]] + 1j * sol[[1, 3]])
    return j, sol[4]


# Direct drift solution, dissipation and current division
rng = np.random.default_rng(4)
for _ in range(30):
    n = rng.uniform(0.3, 4, 2) * 1e16
    mu = rng.uniform(0.05, 2, 2)
    B = rng.uniform(0.2, 12)
    s = e * n * mu
    f = s / s.sum()
    j, Ey = force_balance(n, mu, B)
    J = j.sum().real
    mr = s.sum() / J - 1
    assert np.isclose(mr, mr_formula(n, mu, B), rtol=1e-7, atol=1e-11)
    assert np.isclose((abs(j)**2 / s).sum(), J, rtol=1e-9)
    delta = j[0] / J - f[0]
    assert np.isclose(abs(delta)**2 / f.prod(), mr, rtol=1e-7, atol=1e-11)
    Bh = s.sum() / (e * n.sum() * mu.prod())
    share = delta.imag**2 / abs(delta)**2
    assert np.isclose(share, 1 / (1 + (B / Bh)**2), rtol=1e-6)
    D = s / (1 + (mu * B)**2)
    t_pred = (mu[0] - mu[1]) * B * D.prod() / D.sum()
    assert np.isclose(j[0].imag, t_pred, rtol=1e-7, atol=1e-13)
    assert np.isclose(J, s.sum() - (mu[0] - mu[1]) * B * j[0].imag)
    same = np.array([mu[0], mu[0]])
    js, _ = force_balance(n, same, B)
    assert abs((e * n * same).sum() / js.sum().real - 1) < 1e-10

# Example inputs
n = np.array([2.0, 1.0]) * 1e16
mu = np.array([0.6, 0.2])
T, B0, width = 15.0, 4.0, 100e-6
L_nm, doping_nm3 = 16.0, 5e-4
mt, ml, eps_r = 0.19, 0.916, 11.7
s = e * n * mu
s0 = s.sum()
f = s / s0
Bh = s0 / (e * n.sum() * mu.prod())
sat = n.prod() * (mu[0] - mu[1])**2 / (n.sum()**2 * mu.prod())


def direct_mr(B):
    return s0 / force_balance(n, mu, B)[0].sum().real - 1


mean_mu = (f * mu).sum()
variance = (f * (mu - mean_mu)**2).sum()
assert np.isclose(direct_mr(0.01) / 0.01**2, variance, rtol=1e-4)
assert np.isclose(direct_mr(1e4), sat, rtol=1e-5)
assert np.isclose(direct_mr(Bh), sat / 2, rtol=1e-9)
j_high = force_balance(n, mu, 1e4)[0]
assert np.isclose(j_high[0].real / j_high.sum().real, n[0] / n.sum(), rtol=1e-5)

# Thermal average; mobility varies as energy**power
kT = kB * T
dos = 4 * mt * m_e / (2 * np.pi * hbar**2)
fermi = kT * np.log(np.expm1(n / (dos * kT)))


def thermal_mr(indices, power, B):
    def conductivity(field):
        total = 0j
        for i in indices:
            E = np.linspace(0, fermi[i] + 40 * kT, 30001)
            weight = 1 / (4 * kT * np.cosh((E - fermi[i]) / (2 * kT))**2)
            mobility = mu[i] * (E / fermi[i])**power
            y = weight * dos * E * e * mobility / (1 - 1j * mobility * field)
            total += trapezoid(y, E)
        return total
    return (1 / conductivity(B)).real / (1 / conductivity(0)).real - 1


for i in range(2):
    assert abs(thermal_mr([i], 0, B0)) < 1e-9
    assert thermal_mr([i], 1, B0) > 1e-4
assert np.isclose(thermal_mr([0, 1], 0, B0), direct_mr(B0), rtol=1e-5)


# Bar of finite width: separate potentials with transfer between subbands
def transfer_factor(s, mu, B, G, W):
    D = s / (1 + (mu * B)**2)
    w = W * np.sqrt(G * (1 / D).sum()) / 2
    return 1 - np.tanh(w) / w


def mr_with_transfer(s, mu, B, G, W):
    D = s / (1 + (mu * B)**2)
    loss = (mu[0] - mu[1])**2 * B**2 * D.prod() / D.sum()
    return s.sum() / (s.sum() - transfer_factor(s, mu, B, G, W) * loss) - 1


def finite_volume_mr(s, mu, B, G, W, cells=300):
    step = W / cells
    D = s / (1 + (mu * B)**2)
    A = np.zeros((2 * cells, 2 * cells))
    rhs = np.zeros(2 * cells)
    for i in range(2):
        for c in range(cells - 1):
            a = i * cells + c
            b = a + 1
            g = D[i] / step**2
            A[a, a] += g
            A[a, b] -= g
            A[b, b] += g
            A[b, a] -= g
            rhs[a] -= D[i] * mu[i] * B / step
            rhs[b] += D[i] * mu[i] * B / step
    for c in range(cells):
        d = cells + c
        A[c, c] += G
        A[c, d] -= G
        A[d, d] += G
        A[d, c] -= G
    A[0] = 0
    A[0, 0] = 1
    rhs[0] = 0
    u = np.linalg.solve(A, rhs).reshape(2, cells)
    current = 0
    for i in range(2):
        edge = -mu[i] * B
        Ey = np.r_[edge, -np.diff(u[i]) / step, edge]
        current += trapezoid(D[i] * (1 - mu[i] * B * Ey), dx=step) / W
    return s.sum() / current - 1


s_test, mu_test = np.array([3.0, 1.0]), np.array([1.5, 0.4])
for G in (1.0, 10.0, 100.0):
    a = finite_volume_mr(s_test, mu_test, 1.2, G, 2.0)
    b = mr_with_transfer(s_test, mu_test, 1.2, G, 2.0)
    assert np.isclose(a, b, rtol=3e-3)  # second-order grid error
assert abs(finite_volume_mr(s_test, mu_test, 1.2, 1e-5, 2.0)) < 1e-4

# Film levels in eV and nm, from a variational interface charge profile
points = 500
z = np.linspace(0, L_nm, points + 2)
dz = z[1] - z[0]
coulomb = e / (epsilon_0 * eps_r) * 1e9
kinetic = hbar**2 / (2 * m_e * e) * 1e18
n_nm = n * 1e-18
half_depletion = doping_nm3 * L_nm / 2
charge = np.full_like(z, doping_nm3)
for i, distance in enumerate((z, L_nm - z)):
    b = (6 * coulomb * ml / kinetic
         * (half_depletion + 11 * n_nm[i] / 32))**(1 / 3)
    profile = distance**2 * np.exp(-b * distance)
    charge += n_nm[i] * profile / trapezoid(profile, z)
slope = coulomb * (n_nm[0] + half_depletion
                   - cumulative_trapezoid(charge, z, initial=0))
potential = cumulative_trapezoid(slope, z, initial=0)


def levels(U, mass):
    c = kinetic / (mass * dz**2)
    return eigh_tridiagonal(2 * c + U[1:-1], np.full(points - 1, -c),
                            select='i', select_range=(0, 3), eigvals_only=True)


box = kinetic * np.pi**2 / (ml * L_nm**2)
assert np.isclose(levels(0 * z, ml)[0], box, rtol=1e-4)


def gap(tilt):
    E = levels(potential + tilt * z, ml)
    return E[1] - E[0]


best = minimize_scalar(gap, bounds=(-2e-3, 2e-3), method='bounded',
                       options={'xatol': 1e-9})
tunnel = best.fun / 2
offset = (fermi[0] - fermi[1]) / e
tilt = brentq(lambda x: gap(x) - offset, best.x, best.x + 2e-3)
film = potential + tilt * z
E_long = levels(film, ml)
E_primed = levels(film, mt)
third_gap = E_long[2] - E_long[0]
primed_gap = E_primed[0] - E_long[0]
dos_primed = 8 * np.sqrt(mt * ml) * m_e / (2 * np.pi * hbar**2)
n_third = dos * kT * np.log1p(np.exp((fermi[0] - third_gap * e) / kT))
n_primed = sum(dos_primed * kT * np.log1p(
    np.exp((fermi[0] - (E - E_long[0]) * e) / kT)) for E in E_primed)

# Tunnelling transfer by the golden rule with lifetime broadening
tau = mu * mt * m_e / e
gamma = (hbar / (2 * tau)).sum()
rate = 2 * (tunnel * e)**2 * gamma / (hbar * ((offset * e)**2 + gamma**2))
G = e**2 * dos * rate
D = s / (1 + (mu * B0)**2)
length = 1 / np.sqrt(G * (1 / D).sum())


def oscillation(B):
    X = 2 * np.pi**2 * kT * mt * m_e / (hbar * e * B)
    return 4 * X / np.sinh(X) * np.exp(-np.pi / (mu[0] * B))


j, Ey = force_balance(n, mu, B0)
print(f"Densities front, back: {n[0]/1e16:.1f}, {n[1]/1e16:.1f} 1e12 cm^-2")
print(f"Mobilities front, back: {mu[0]*1e4:.0f}, {mu[1]*1e4:.0f} cm2/Vs")
print(f"Temperature: {T:.1f} K; bar width: {width*1e6:.0f} um")
print(f"Film thickness: {L_nm:.1f} nm; doping: {doping_nm3*1e21:.1e} cm^-3")
print(f"Masses mt, ml: {mt:.3f}, {ml:.3f} m_e; permittivity: {eps_r:.1f}")
print(f"Sheet conductivities: {s[0]*1e3:.4f}, {s[1]*1e3:.4f} mS")
print(f"Zero-field resistance: {1/s0:.2f} ohm/square")
print(f"Resistance at {B0:.0f} T: {1/j.sum().real:.2f} ohm/square")
print(f"Front current share at zero field: {100*f[0]:.2f} %")
print(f"Front density share: {100*n[0]/n.sum():.2f} %")
print(f"Conductivity-weighted mobility variance: {variance:.5f} T^-2")
print(f"Half-saturation field: {Bh:.3f} T")
print(f"Classical saturation MR: {100*sat:.2f} %")
print(f"Hall fields wanted at {B0:.0f} T, Ex=1 V/cm: "
      f"{mu[0]*B0:.3f}, {mu[1]*B0:.3f} V/cm")
print(f"Shared Hall field magnitude: {abs(Ey):.3f} V/cm")
print("Below: MR; front forward share; countercurrent/J; transverse excess share")
for B in (1.0, 2.0, 4.0, 8.0):
    jj = force_balance(n, mu, B)[0]
    JJ = jj.sum().real
    dd = jj[0] / JJ - f[0]
    print(f"B={B:.0f} T: {100*direct_mr(B):.2f} %; {100*jj[0].real/JJ:.2f} %; "
          f"{100*dd.imag:.2f} %; {100*dd.imag**2/abs(dd)**2:.1f} %")
print(f"Fermi energies front, back: {fermi[0]/e*1e3:.2f}, "
      f"{fermi[1]/e*1e3:.2f} meV; kT: {kT/e*1e3:.3f} meV")
print(f"Relaxation times: {tau[0]*1e12:.3f}, {tau[1]*1e12:.3f} ps")
print(f"Subband offset: {offset*1e3:.3f} meV")
print(f"Estimated tunnel coupling: {tunnel*1e3:.5f} meV")
print(f"Estimated transfer time, tunnelling only: {1e12/rate:.2f} ps")
print(f"Equalization length at {B0:.0f} T: {length*1e6:.3f} um")
print(f"Transfer factor F at {B0:.0f} T: "
      f"{transfer_factor(s, mu, B0, G, width):.5f}")
print(f"MR at {B0:.0f} T with finite transfer: "
      f"{100*mr_with_transfer(s, mu, B0, G, width):.2f} %")
print(f"Third level above front level: {third_gap*1e3:.2f} meV")
print(f"Third-subband density: {n_third/1e4:.2e} cm^-2")
print(f"Anisotropic-valley level above front: {primed_gap*1e3:.2f} meV")
print(f"Anisotropic-valley density: {n_primed/1e4:.2e} cm^-2")
print(f"MR at {B0:.0f} T if mobility is proportional to energy: "
      f"{100*thermal_mr([0, 1], 1, B0):.2f} %")
print(f"Front subband alone with that mobility: "
      f"{100*thermal_mr([0], 1, B0):.2f} %")
for B in (4.0, 8.0):
    print(f"Front-subband quantum-oscillation amplitude estimate at {B:.0f} T: "
          f"{100*oscillation(B):.3f} %")
quantum = e**2 / (np.pi * h * s0)
print(f"Localization correction per unit logarithm: {100*quantum:.2f} %")
print(f"One-subband interaction correction scale at {B0:.0f} T per unit logarithm: "
      f"{100*quantum*abs((mu[0]*B0)**2-1):.2f} %")
print("all tests passed")
```

Printed output:

```
Densities front, back: 2.0, 1.0 1e12 cm^-2
Mobilities front, back: 6000, 2000 cm2/Vs
Temperature: 15.0 K; bar width: 100 um
Film thickness: 16.0 nm; doping: 5.0e+17 cm^-3
Masses mt, ml: 0.190, 0.916 m_e; permittivity: 11.7
Sheet conductivities: 1.9226, 0.3204 mS
Zero-field resistance: 445.82 ohm/square
Resistance at 4 T: 513.73 ohm/square
Front current share at zero field: 85.71 %
Front density share: 66.67 %
Conductivity-weighted mobility variance: 0.01959 T^-2
Half-saturation field: 3.889 T
Classical saturation MR: 29.63 %
Hall fields wanted at 4 T, Ex=1 V/cm: 2.400, 0.800 V/cm
Shared Hall field magnitude: 1.748 V/cm
Below: MR; front forward share; countercurrent/J; transverse excess share
B=1 T: 1.84 %; 84.53 %; 4.59 %; 93.8 %
B=2 T: 6.20 %; 81.73 %; 7.75 %; 79.1 %
B=4 T: 15.23 %; 75.92 %; 9.52 %; 48.6 %
B=8 T: 23.97 %; 70.31 %; 7.49 %; 19.1 %
Fermi energies front, back: 12.60, 6.29 meV; kT: 1.293 meV
Relaxation times: 0.648, 0.216 ps
Subband offset: 6.310 meV
Estimated tunnel coupling: 0.06127 meV
Estimated transfer time, tunnelling only: 1896.16 ps
Equalization length at 4 T: 0.929 um
Transfer factor F at 4 T: 0.98141
MR at 4 T with finite transfer: 14.91 %
Third level above front level: 19.91 meV
Third-subband density: 7.18e+08 cm^-2
Anisotropic-valley level above front: 18.63 meV
Anisotropic-valley density: 8.42e+09 cm^-2
MR at 4 T if mobility is proportional to energy: 15.93 %
Front subband alone with that mobility: 2.73 %
Front-subband quantum-oscillation amplitude estimate at 4 T: 0.064 %
Front-subband quantum-oscillation amplitude estimate at 8 T: 11.599 %
Localization correction per unit logarithm: 0.55 %
One-subband interaction correction scale at 4 T per unit logarithm: 2.62 %
all tests passed
```
